# Why a Silicon Carbide Grating Emits Directional Thermal Beams

**Question.** The thermal currents in hot silicon carbide are uncorrelated from point to point. Why, then, does a shallow grating on its surface emit infrared light into narrow beams, and what sets their angle, width and strength?

## The mechanism

A current element in SiC does not radiate only into the air. Between the transverse and longitudinal optical phonon frequencies the permittivity is negative, and where it lies below \(-1\) the surface carries a phonon polariton: a wave of lattice polarization and field bound to the interface. An element near the surface launches this wave, which runs many wavelengths before it is absorbed. Field values at distant points then share a source and are correlated, although the sources are not.

On a flat face this correlation stays hidden, because the polariton has a larger wavenumber than light and cannot radiate. A grating subtracts its own wavenumber and lets the wave leak out all along its path. The leaked light comes from a long, phased strip, so it is directional. Different current elements add in power, not amplitude, but their strips all radiate at the same angle, so the sum is still a beam. Waves running towards \(+x\) and \(-x\) give two mirror-image beams.

This holds at one frequency, for one polarization and in the plane across the grooves. Surface waves running obliquely to the grooves leak out in other directions, so each beam is narrow in that plane but is drawn out into an arc outside it.

## Coherence above a flat face

Take time dependence \(e^{-i\omega t}\), vacuum above \(z=0\), and opaque, isotropic SiC below with \(\varepsilon=\varepsilon'+i\varepsilon''\) and uniform temperature \(T\). The later grooves run along \(y\). We consider waves in the \(xz\) plane with magnetic field \(H\) along \(y\) (p polarization). Let \(k_0=\omega/c\) and

\[
\alpha_0(q)=\sqrt{k_0^2-q^2},\qquad \alpha(q)=\sqrt{\varepsilon k_0^2-q^2},
\]

with roots that propagate or decay away from the surface.

The starting point is the fluctuation–dissipation theorem, which is Johnson noise for the conductivity \(\omega\varepsilon_0\varepsilon''\). With \(\Theta=\hbar\omega/(e^{\hbar\omega/k_BT}-1)\),

\[
\langle J_iJ_j'^*\rangle=2\pi\delta(\omega-\omega')\,\delta_{ij}\,\delta(\mathbf r-\mathbf r')\,2\omega\varepsilon_0\varepsilon''\Theta .
\]

The delta function in position states that the sources have no spatial coherence.

Maxwell's equations give \((\nabla^2+\varepsilon k_0^2)H=-(\partial_zJ_x-\partial_xJ_z)\). The one-dimensional Green function for wavenumber \(q\), defined as the response to \(-\delta(z-z')\), is \(ie^{i\alpha|z-z'|}/2\alpha\), so a source \((j_x,j_z)\) at depth \(z'<0\) sends up the amplitude \(-(\alpha j_x-qj_z)e^{-iqx'-i\alpha z'}/2\alpha\). Continuity of \(H\) and \(\varepsilon^{-1}\partial_zH\) gives the transmission factor \(2\alpha/D\), where

\[
D(q)=\varepsilon\alpha_0(q)+\alpha(q).
\]

We square, average over the two current directions and integrate over depth, using \(\int_{-\infty}^0e^{2\alpha''z'}dz'=1/2\alpha''\):

\[
I(q)=\frac{|\alpha|^2+q^2}{2\alpha''|D|^2}.
\]

To simplify, multiply \(\varepsilon k_0^2=\alpha^2+q^2\) by \(\alpha^*\) and take the real part: \(k_0^2\,\mathrm{Re}(\varepsilon\alpha^*)=\alpha'(|\alpha|^2+q^2)\). The imaginary part of \(\alpha^2\) gives \(2\alpha'\alpha''=\varepsilon''k_0^2\). Hence \(\varepsilon''I=\mathrm{Re}(\varepsilon\alpha^*)/|D|^2\). For \(q>k_0\), \(\alpha_0=i\kappa\), and the reflection amplitude \(r=(\varepsilon\alpha_0-\alpha)/D\) has \(\mathrm{Im}\,r=2\kappa\,\mathrm{Re}(\varepsilon\alpha^*)/|D|^2\). The spectrum of \(H\) at height \(z\) is therefore

\[
S(q,z)\propto\varepsilon''I\,e^{-2\kappa z}=\frac{\mathrm{Im}\,r}{2\kappa}\,e^{-2\kappa z}.
\]

It peaks where \(D\) nearly vanishes. Squaring \(\varepsilon\alpha_0=-\alpha\) gives \(\varepsilon^2(k_0^2-q^2)=\varepsilon k_0^2-q^2\), so

\[
k_s=k_0\sqrt{\frac{\varepsilon}{\varepsilon+1}} .
\]

Without loss this is a bound wave if \(\varepsilon<-1\), and then \(k_s>k_0\). Near the pole \(D\simeq D'(q-k_s)\), so \(S\) is a Lorentzian of half width \(\mathrm{Im}\,k_s\). For the waves running towards \(+x\), the correlation along \(x\) is its Fourier transform:

\[
\langle H(x)H^*(0)\rangle\propto e^{i\,\mathrm{Re}(k_s)x}\,e^{-|x|/L},\qquad L=\frac1{\mathrm{Im}\,k_s}.
\]

The coherence length is thus the amplitude decay length of the polariton. The full thermal field also contains waves running in all other directions along the surface. Adding them makes the correlation fall faster, by a further factor close to \(|x|^{-1/2}\) over several coherence lengths.

## Emission equals absorption, current by current

Let the surface be \(z=\zeta(x)=a\cos Gx\), with period \(\Lambda=2\pi/G\). Field 1 is radiated by a current \(\mathbf j\) at \(\mathbf r'\); above the grating it is \(\int\frac{dq}{2\pi}h(q)e^{iqx+i\alpha_0z}\). Field 2 has no source in the SiC, but has an incident wave \(e^{-ikx-i\alpha_0(k)z}\) and its diffracted orders. Maxwell's equations give

\[
\nabla\cdot(\mathbf E_1\times\mathbf H_2-\mathbf E_2\times\mathbf H_1)=\mathbf J_1\cdot\mathbf E_2 .
\]

Integrate over everything below a plane in the vacuum; an infinitesimal vacuum loss removes the side terms. A wave \(e^{isz}\) has \(E_x=sH/\omega\varepsilon_0\). Two outgoing waves with opposite \(q\) have equal \(s\) and cancel. The incident wave has \(s=-\alpha_0\), so its terms add:

\[
\frac{2\alpha_0(k)}{\omega\varepsilon_0}\,h(k)=\mathbf j\cdot\mathbf E_2(\mathbf r').
\]

In the frequency convention used for the noise, the outgoing flux is \(2\alpha_0|h|^2/\omega\varepsilon_0\). Summing over the uncorrelated currents of one period, per unit length,

\[
F(k)=\frac{2\alpha_0}{\omega\varepsilon_0}\left(\frac{\omega\varepsilon_0}{2\alpha_0}\right)^2\frac{2\omega\varepsilon_0\Theta}{\Lambda}\int\varepsilon''|\mathbf E_2|^2dx\,dz=\Theta A .
\]

Here \(A\) is the absorbed power \(\frac{\omega\varepsilon_0}{2\Lambda}\int\varepsilon''|\mathbf E_2|^2dx\,dz\) divided by the incident flux \(\alpha_0/2\omega\varepsilon_0\). The mirror symmetry of \(\zeta\) makes \(A\) the same for \(k\) and \(-k\).

\(F\) is the power per area and per \(d\omega\,d^2k/(2\pi)^3\). With \(d^2k=k_0^2\cos\theta\,d\Omega\), the radiance is \(k_0^2\Theta A/8\pi^3\), which is \(A\) times half the Planck radiance, the half for one polarization. So the emissivity is \(e=A\), equal to \(1-|R_0|^2\) when only the specular order propagates.

## How the grating opens the surface wave

The reflection amplitude now contains the whole answer. Write the vacuum field as

\[
H_1=e^{ikx-i\alpha_0(k)z}+\sum_nR_ne^{ik_nx+i\alpha_0(k_n)z},\qquad k_n=k+nG .
\]

Using this expansion down into the grooves is justified for a sinusoid with \(Ga<0.448\).

To eliminate the field \(H_2\) in the SiC, take the test wave \(\varphi=e^{-ipx-i\alpha(p)z}\), with \(p\) one of the \(k_n\). It obeys the same Helmholtz equation and decays downwards, and \(\varphi H_2\) is periodic. Green's identity leaves only the surface term. With \(\partial_N=\partial_z-\zeta'\partial_x\) and the boundary conditions \(H_2=H_1\), \(\partial_NH_2=\varepsilon\,\partial_NH_1\),

\[
\int_0^\Lambda(\varepsilon\varphi\,\partial_NH_1-H_1\partial_N\varphi)\,dx=0 .
\]

A vacuum term \(e^{iqx+isz}\), where \(s=\pm\alpha_0(q)\), contributes, apart from a common factor \(i\),

\[
\int e^{i(q-p)x+i\sigma\zeta}\,[\varepsilon s+\alpha(p)-\zeta'(\varepsilon q+p)]\,dx,\qquad\sigma=s-\alpha(p).
\]

Integration by parts replaces \(\zeta'\) by \(-(q-p)/\sigma\). The bracket becomes a fraction over \(\sigma\) with numerator

\[
(\varepsilon s+\alpha)(s-\alpha)+(\varepsilon q+p)(q-p)=-(\varepsilon-1)(pq+s\alpha),
\]

because \(\varepsilon(s^2+q^2)=\varepsilon k_0^2=\alpha^2+p^2\) removes the squares. For \(p=q\) and a flat surface the bracket is \(\varepsilon s+\alpha\), which is \(D\) for an outgoing wave. For \(p-q=\pm G\), the first Fourier component of \(e^{i\sigma a\cos Gx}\) is \(i\sigma a/2\), so the coupling is

\[
M_{pq}=-\frac{ia}{2}(\varepsilon-1)\,[pq+s\,\alpha(p)] .
\]

Suppose order 1 is near the polariton, \(k_1\simeq k_s\), order 0 is the only one that propagates, and no other order is resonant. To leading order, with bars marking the incident wave \(s=-\alpha_0(k)\),

\[
\begin{aligned}
D_0R_0+M_{01}R_1+\bar D_0&=0,\\
D_1R_1+M_{10}R_0+M_{12}R_2+\bar M_{10}&=0,\\
D_2R_2+M_{21}R_1&=0 .
\end{aligned}
\]

Other couplings, and corrections to \(D_1\), which is itself of order \(a^2\), move the resonance only at order \(a^4\).

A free leaky wave has no incident part. Eliminating \(R_0\) and \(R_2\) gives \(D_1=M_{10}M_{01}/D_0+M_{12}M_{21}/D_2\). Since \(D_1\simeq D'(k+G-k_s)\), \(R_0\) has a pole at

\[
k_p=k_s-G+\frac1{D'}\left[\frac{M_{10}M_{01}}{D_0}+\frac{M_{12}M_{21}}{D_2}\right].
\]

It also has a zero \(k_z\), where \(R_0=0\). The first equation then gives \(R_1=-\bar D_0/M_{01}\), and the second gives the same formula with \(M_{10}/D_0\) replaced by \(\bar M_{10}/\bar D_0\): the outgoing wave is exchanged for an incoming one. Near resonance, with \(r_0\) the flat-face reflection,

\[
R_0\simeq r_0\,\frac{k-k_z}{k-k_p}.
\]

## Two decay rates

First remove the loss. Then \(|R_0|=1\) for every real \(k\) near resonance, which requires \(k_z=k_p^*\). The imaginary part of \(k_p\) is now pure radiation; call it \(\Gamma_r\). Let \(q=k_s\), \(k=q-G\), \(p=\alpha_0(k)\), \(\alpha_0(q)=i\kappa_0\), \(\alpha(k)=i\eta\), and \(\alpha(q)=i\kappa\) with \(\kappa=-\varepsilon\kappa_0\). The order-2 term is real, since both its waves are evanescent. For order 0,

\[
M_{10}M_{01}=-\frac{a^2}{4}(\varepsilon-1)^2(qk+ip\kappa)B,\qquad B=qk-\kappa_0\eta,
\]

\[
D_0=\varepsilon p+i\eta,\qquad D'=-\frac{\varepsilon q}{i\kappa_0}-\frac{q}{i\kappa}=\frac{iq(\varepsilon^2-1)}{\varepsilon\kappa_0}.
\]

Because \(\mathrm{Im}(X/i)=-\mathrm{Re}\,X\), we need

\[
\mathrm{Re}\,\frac{qk+ip\kappa}{\varepsilon p+i\eta}=\frac{\varepsilon pqk+p\kappa\eta}{\varepsilon^2p^2+\eta^2}=\frac{\varepsilon pB}{\varepsilon^2p^2+\eta^2},
\]

and collecting factors gives

\[
\Gamma_r=\frac{a^2}{4}\,\frac{\varepsilon-1}{\varepsilon+1}\,\frac{\varepsilon^2p\,\kappa_0B^2}{q(\varepsilon^2p^2+\eta^2)} .
\]

It is positive for \(\varepsilon<-1\) and grows as the square of the groove amplitude.

Now restore weak absorption. Its main effect is to give \(k_s\) the imaginary part \(\Gamma_a=\mathrm{Im}\,k_s\), which moves pole and zero up together:

\[
k_p=k_r+i(\Gamma_a+\Gamma_r),\qquad k_z=k_r+i(\Gamma_a-\Gamma_r).
\]

Neglecting the small absorption of the flat face, \(|r_0|\simeq1\), the emissivity is

\[
e=1-\left|\frac{k-k_z}{k-k_p}\right|^2=\frac{4\Gamma_a\Gamma_r}{(k-k_r)^2+(\Gamma_a+\Gamma_r)^2}.
\]

With \(k=k_0\sin\theta\), the beam direction and full width at half maximum are

\[
k_0\sin\theta\simeq\mathrm{Re}\,k_s-G,\qquad \Delta\theta=\frac{2(\Gamma_a+\Gamma_r)}{k_0\cos\theta}.
\]

Shallow grooves, \(\Gamma_r\ll\Gamma_a\), give the narrowest beam, but its peak rises only about \(4\Gamma_r/\Gamma_a\) above the weak emission of the flat face: most of the polariton is absorbed before it leaves. Deep grooves, \(\Gamma_r\gg\Gamma_a\), give a broad beam with peak \(4\Gamma_a/\Gamma_r\), because the wave leaks out before it can exchange much energy with the lattice. This limit is approached slowly. For the grating below with \(a=440\) nm, near the edge of the allowed range, it gives 0.63, while the full Lorentzian gives 0.47 and Maxwell's equations give 0.49. At \(\Gamma_r=\Gamma_a\) the peak reaches 1. The grating has then halved the coherence length, which is the price of a bright beam.

The single-resonance formula fails near normal emission, where \(k_s\simeq G\) and orders \(+1\) and \(-1\) are resonant together. It also needs \(G>(\mathrm{Re}\,k_s+k_0)/2\). For longer periods order \(-1\) propagates and carries power away, so \(|R_0|<1\) even without loss and the matched peak falls a little short of 1: about 0.98 for a 12 µm period with the SiC values below.

## Numbers for a SiC grating

Micrometres and wavenumbers in cm⁻¹ suit this problem better than atomic units. Take \(\varepsilon=\varepsilon_\infty(\nu_L^2-\nu^2-i\gamma\nu)/(\nu_T^2-\nu^2-i\gamma\nu)\) with rough SiC values \(\nu_T=795\), \(\nu_L=970\), \(\gamma=5\) cm⁻¹ and \(\varepsilon_\infty=6.7\). At 880 cm⁻¹, a wavelength of 11.36 µm, \(\varepsilon=-7.82+0.449i\) and

\[
k_s/k_0=1.0705+0.00449i,\qquad k_0=0.5529\ \mu\mathrm m^{-1}.
\]

The flat-face coherence length is \(L=1/0.002480=403\) µm, or 35 wavelengths. A Fourier integral of the complete spectrum 2 µm above the surface, over waves in the \(xz\) plane with \(q>0\), gives a correlation that is multiplied by 0.3675 between \(L\) and \(2L\); \(e^{-1}\) is 0.3679. Ten wavelengths apart the normalized correlation is 0.75. At 1100 cm⁻¹, where there is no surface wave, it is 0.04. With waves in all directions along the surface included, the correlation at 880 cm⁻¹ oscillates, and its envelope ten wavelengths apart is 0.15.

For a period of 6.25 µm, \(G=1.0053\) µm⁻¹, and

\[
\sin\theta=\frac{0.5919-1.0053}{0.5529}=-0.748,\qquad\theta=-48.4^\circ .
\]

The minus sign means that the light leaves backwards relative to the polariton. For \(a=175\) nm, \(Ga=0.176\) is within the allowed range. With the lossless values \(q=0.5921\), \(p=0.3674\), \(\kappa_0=0.2117\), \(\eta=1.6006\) µm⁻¹ and \(B=-0.5835\) µm⁻²,

\[
\Gamma_r=\frac{0.175^2}{4}(1.293)\frac{61.2(0.3674)(0.2117)(0.3405)}{0.5921(10.82)}=0.00250\ \mu\mathrm m^{-1}.
\]

This nearly equals \(\Gamma_a=0.00248\) µm⁻¹; equality needs 174 nm. The predicted width is

\[
\Delta\theta=\frac{2(0.004984)}{0.5529\times0.6639}=0.0272\ \mathrm{rad}=1.56^\circ .
\]

A numerical solution of Maxwell's boundary conditions on the corrugated surface gives a beam at \(-48.4^\circ\), a width of 1.55° measured above the flat-face background, and a peak emissivity of 1.00. The flat face emits 0.05 at this angle. The coherence length on the grating is 201 µm, half the flat value.

The matching rule was tested at fixed period and frequency. For amplitudes of 90, 175 and 250 nm the Lorentzian predicts peaks of 0.67, 1.00 and 0.88; the full solution gives 0.68, 1.00 and 0.88. The shallow-grating shift of the pole has a relative error of 0.043% at 30 nm and 0.173% at 60 nm, the fourfold growth expected of an \(a^2\) correction.

Kirchhoff's law was tested by summing the radiation of the thermal currents through the grating. At 500 K half the Planck radiance is 0.3504 W m⁻² sr⁻¹ per cm⁻¹. On the flank of the beam, at \(-47.7^\circ\), the current sum is 0.2045 in the same unit, a ratio of 0.584, and \(1-|R_0|^2\) is also 0.584.

## Where the beam is lost

**Polarization.** With the electric field along the grooves, a bound wave would need \(\alpha_0+\alpha=0\). Without loss both terms would be positive imaginary, so there is no such wave. On the same grating the s-polarized emissivity stays below 0.03 between \(-58^\circ\) and \(-40^\circ\).

**Bandwidth.** Both \(k_s\) and \(k_0\) change with frequency, so the beam turns: from \(-51.7^\circ\) at 870 cm⁻¹ to \(-45.0^\circ\) at 890 cm⁻¹, or 0.34° per cm⁻¹. It moves by its own width in \(1.55/0.337=4.6\) cm⁻¹. Averaged over this 20 cm⁻¹ band, the beam is 6.9° wide and its peak emissivity is 0.35. A detector without a spectral filter therefore sees a fan of colours.

**Damping.** Doubling \(\gamma\) at fixed grooves widens the beam to 2.3° and lowers the peak to 0.90, since \(\Gamma_a\) now exceeds \(\Gamma_r\). This ties the width to the life of the surface wave.

**Real gratings.** SiC gratings with periods near 6 µm and grooves a few tenths of a micrometre deep do emit beams roughly a degree wide near 11 µm, so the example lies in the practical range. The least secure assumption is the use of fixed phonon parameters in a hot crystal. Lowering both phonon frequencies by an assumed 5 cm⁻¹ turns the beam by 0.8°, half its width; the doubled damping above is a similar rough allowance. For carriers at \(10^{18}\) cm⁻³, with rough mass and mobility, the turn is 0.2°. At \(10^{19}\) cm⁻³ it is about 1.6°, a full beam width, and the beam widens to about 2.3°, so heavily doped crystals need the carriers in \(\varepsilon\). A 5 cm⁻¹ lowering of the axial phonon frequencies alone, a rough measure of crystal anisotropy with the crystal axis normal to the surface, gives about 0.1°; a larger splitting of the transverse phonon, 10 to 15 cm⁻¹ as in common polytypes, gives 0.1° to 0.2°. Diffraction from a 5 mm sample has a width of 0.17°. Rectangular grooves need their own calculation of \(\Gamma_r\). A grating meant for a given angle should thus be designed with the permittivity at its working temperature. For the highest emissivity at one frequency, its groove depth should be matched to the damping there; averaged over the 20 cm⁻¹ band above, somewhat deeper grooves emit more at the beam angle. The remaining values are in the numerical output.

## Computed results

```
SiC model (rough): TO 795, LO 970, damping 5 cm^-1, eps_inf 6.7
frequency 880 cm^-1, wavelength 11.364 um, T 500 K
period 6.25 um, amplitude 175 nm, G*a = 0.176
permittivity: -7.821 + 0.449 i
k0 = 0.55292 um^-1, G = 1.00531 um^-1
k_s/k0 = 1.07051 + 0.00449 i
flat coherence length 1/Im k_s: 403.2 um = 35.5 wavelengths
height for coherence 2.0 um; degree at 10 wavelengths: 0.749
same at 1100 cm^-1 (no surface wave): 0.0378
degree at L: 0.365; ratio degree(2L)/degree(L): 0.3675
q, k, p = 0.59206, -0.41325, 0.36735 um^-1
kappa0, eta = 0.21170, 1.60061 um^-1; B = -0.58352 um^-2
Gamma_a = 0.002480 um^-1, Gamma_r = 0.002504 um^-1
matching amplitude from Gamma_r = Gamma_a: 174.1 nm
grating-equation angle (no shift): -48.39 deg
full solution: angle -48.40 deg, peak emissivity 1.0000
full solution: FWHM above flat background 1.553 deg
FWHM from pole 1.553 deg, from Gamma_a+Gamma_r 1.556 deg
pole k_p = -0.41362 + 0.004974 i um^-1
zero k_z = -0.41347 + -0.000028 i um^-1
coherence length on grating 1/Im k_p: 201.0 um
flat-surface emissivity at beam angle: 0.0506
largest s-polarized emissivity, -58 to -40 deg: 0.0269
pole error at 30 and 60 nm: 0.043 %, 0.173 %
largest curve error: true pole/zero 0.0007, shallow formula 0.0045
half Planck radiance: 0.3504 W m^-2 sr^-1 per cm^-1
angle -48.40 deg: 1-R 0.99997, current radiance 0.35040 W m^-2 sr^-1 per cm^-1
angle -47.70 deg: 1-R 0.58368, current radiance 0.20453 W m^-2 sr^-1 per cm^-1
angle -43.40 deg: 1-R 0.07638, current radiance 0.02676 W m^-2 sr^-1 per cm^-1
amplitude 90 nm: Gamma_r 0.000662 um^-1, peak formula 0.665, full 0.682
amplitude 175 nm: Gamma_r 0.002504 um^-1, peak formula 1.000, full 1.000
amplitude 250 nm: Gamma_r 0.005111 um^-1, peak formula 0.880, full 0.885
angle at 870 and 890 cm^-1: -51.68, -44.95 deg; drift 0.337 deg per cm^-1
870-890 cm^-1 filter: FWHM 7.05 deg, peak mean emissivity 0.343
damping doubled: FWHM 2.321 deg (formula 2.326), peak 0.903
TO and LO lowered by 5 cm^-1: angle shift 0.82 deg
carriers 1e+18 cm^-3, mass 0.4 m_e, mobility 100 cm2/Vs (rough):
  eps change -0.271 + 0.072 i, angle shift -0.229 deg, FWHM 1.605 deg
axial TO and LO lower by 5 cm^-1 (anisotropy): angle shift 0.092 deg
diffraction width of a 5 mm sample: 0.174 deg
```
